\section*{Margin comments on partial densities of states}

\paragraph{Conventions.} A sample is joined to leads $\alpha,\beta,\dots$ whose modes are numbered $m,n,\dots$; the pair $a=(\alpha,m)$ or $b=(\beta,n)$ is a channel. Carriers are non-interacting and spinless, the time factor is $e^{-iEt/\hbar}$, and $U(\mathbf r)$ is potential energy. The element $s_{ab}$ is the flux amplitude leaving through $a$ for unit flux amplitude entering through $b$. The state $\psi_b$ has an incident wave of amplitude 1, and $w_b=\psi_b/\sqrt{v_b}$ is its flux-normalised form. In the leads $U$ and the vector potential vanish. At the energy considered, the incoming amplitudes determine the solution. The partial density of states is defined by
\begin{equation}
\nu(\alpha,\mathbf r,\beta)=-\frac{1}{4\pi i}\,\mathrm{Tr}\!\left[s_{\alpha\beta}^\dagger\frac{\delta s_{\alpha\beta}}{\delta U(\mathbf r)}-\mathrm{h.c.}\right],
\label{def}
\end{equation}
with $\beta$ the entrance and $\alpha$ the exit. For a single pair of channels with $s_{ab}\neq0$ this equals $-(|s_{ab}|^2/2\pi)\,\delta\arg s_{ab}/\delta U$, a phase response weighted by a probability.

\subsection*{Comment 1. At $\delta s/\delta U$: where the wave functions enter}

\textbf{Problem 1.} Express $\delta s_{ab}/\delta U(\mathbf r)$ through scattering states, with a magnetic field $B$ in the sample.

\textbf{Solution.} Let $\tilde w_b(B)$ and $\tilde s$ belong to the potential $U+\delta U$, with $\delta U$ confined to the sample. Transposing the Hamiltonian reverses the field. Green's identity for $w_a(-B)$ and $\tilde w_b(B)$, taken over the sample up to the lead faces, therefore gives
\begin{equation}
\int w_a(-B)\,\delta U\,\tilde w_b(B)\,d^3r=\frac{\hbar^2}{2m}\oint\left[w_a\partial_n\tilde w_b-\tilde w_b\partial_n w_a\right]dS .
\end{equation}
Hard walls contribute nothing. In a lead the transverse functions are real and orthonormal. An evanescent mode has the same logarithmic derivative in both factors, so it cancels. A propagating channel $c$ has, at its face,
\begin{equation}
\tilde w_b\to\frac{\delta_{cb}+\tilde s_{cb}}{\sqrt{v_c}},\qquad
\partial_n\tilde w_b\to\frac{ik_c(\tilde s_{cb}-\delta_{cb})}{\sqrt{v_c}},
\end{equation}
and likewise for $w_a(-B)$. Since $k_c/v_c=m/\hbar$, the sum over $c$ is
\begin{equation}
\int w_a(-B)\,\delta U\,\tilde w_b(B)\,d^3r=i\hbar\left[\tilde s_{ab}(B)-s_{ba}(-B)\right].
\label{green}
\end{equation}
Setting $\delta U=0$ yields reciprocity, $s_{ab}(B)=s_{ba}(-B)$. Inserting this and keeping first order in $\delta U$,
\begin{equation}
\frac{\delta s_{ab}(B)}{\delta U(\mathbf r)}=-\frac{i}{\hbar}\,w_a(\mathbf r;-B)\,w_b(\mathbf r;B).
\label{response}
\end{equation}
The exit channel thus enters through a scattering state of the reversed field, without complex conjugation.

\subsection*{Comment 2. At ``sum over contacts'': which sum gives which density}

\textbf{Problem 2.} Sum $\nu(\alpha,\mathbf r,\beta)$ over exits, over entrances, and over both.

\textbf{Solution.} Equations (\ref{def}) and (\ref{response}) give
\begin{equation}
\nu(\alpha,\mathbf r,\beta)=\frac1h\,\mathrm{Re}\sum_{a\in\alpha,\,b\in\beta}s_{ab}^*(B)\,w_a(\mathbf r;-B)\,w_b(\mathbf r;B).
\label{pdos}
\end{equation}
The conjugate $w_b^*(B)$ solves the Schr\"odinger equation with field $-B$. Conjugation turns its outgoing waves into incoming ones, with amplitudes $s_{ab}^*(B)$. Because incoming amplitudes determine the solution,
\begin{equation}
w_b^*(\mathbf r;B)=\sum_a s_{ab}^*(B)\,w_a(\mathbf r;-B).
\label{reversal}
\end{equation}
Summing (\ref{pdos}) over the exit contact leaves the injectivity of $\beta$,
\begin{equation}
\nu(\mathbf r,\beta)=\sum_{\alpha}\nu(\alpha,\mathbf r,\beta)=\sum_{n}\frac{|\psi_{\beta n}(\mathbf r;B)|^2}{h v_{n}} .
\label{inj}
\end{equation}
Summing over the entrance instead, reciprocity turns $s_{ab}^*(B)$ into $s_{ba}^*(-B)$, and (\ref{reversal}) with $B\to-B$ gives the emissivity into $\alpha$,
\begin{equation}
\nu(\alpha,\mathbf r;B)=\sum_{m}\frac{|\psi_{\alpha m}(\mathbf r;-B)|^2}{h v_{m}}=\nu(\mathbf r,\alpha;-B).
\label{emi}
\end{equation}
The sum over both contacts is $\sum_b|\psi_b|^2/(hv_b)$, the local density of the scattering states. Injectivity and emissivity are sums of squares and cannot be negative. Equation (\ref{pdos}) gives no such guarantee for the partial densities.

\subsection*{Comment 3. At ``field reversed'': a case where it matters}

\textbf{Problem 3.} Three sites form a ring with hopping $-J$, $J>0$. The matrix element $H_{12}$ carries an additional phase factor $e^{i\varphi}$ from the enclosed flux. All site energies vanish, and $E=0$. Sites 1 and 2 are each coupled to one lead with energy-independent width $\gamma$. Compare, at site 3, the injectivity from contact 1 with the emissivity into contact 1.

\textbf{Solution.} Let $P$ project on sites 1 and 2. For this lead model
\begin{equation}
G=\left(E-H+\tfrac{i\gamma}{2}P\right)^{-1},\quad s_{ab}=\delta_{ab}-i\gamma G_{ab},\quad \frac{\partial s_{ab}}{\partial U_3}=-i\gamma G_{a3}G_{3b}.
\end{equation}
From $G^\dagger-G=i\gamma G^\dagger PG$ follows $\sum_a s_{ab}^*G_{a3}=G_{3b}^*$, the lattice form of (\ref{reversal}). The injectivity from 1 is therefore $\gamma|G_{31}|^2/2\pi$. The same argument for entrances gives the emissivity $\gamma|G_{13}|^2/2\pi$. Inverting the three-by-three matrix,
\begin{equation}
\nu(3,1)=\frac{\gamma}{2\pi J^2}\,\frac{J^2+\gamma^2/4+J\gamma\sin\varphi}{4J^2\cos^2\varphi+\gamma^2},
\label{ring}
\end{equation}
and the emissivity $\nu(1,3)$ has $-\sin\varphi$ in place of $\sin\varphi$. Reversing the flux exchanges the two, as (\ref{emi}) demands. For $\gamma=2J$ and $\varphi=\pi/2$ the injectivity is $1/(\pi J)$ and the emissivity is zero: the two densities at one and the same field can differ completely.

\subsection*{Comment 4. At ``replace $-\int\delta/\delta U$ by $d/dE$'': the missing term}

\textbf{Problem 4.} Take a one-mode wire with two contacts, $B=0$, and an energy-independent potential confined to $-L<x<L$. Let $S$ be the scattering matrix with phases referred to the faces $x=\pm L$. Find the difference between $dS/dE$ and the integrated response to $U$.

\textbf{Solution.} Differentiating $(H-E)\psi_b=0$ with respect to $E$ gives $(H-E)\partial_E\psi_b=\psi_b$. Multiplication by $\psi_a$ and integration by parts leave face terms,
\begin{equation}
\int_{-L}^{L}\psi_a\psi_b\,dx=-\frac{\hbar^2}{2m}\sum_c\left[\psi_a\,\partial_n\partial_E\psi_b-\partial_E\psi_b\,\partial_n\psi_a\right]_c .
\end{equation}
At face $c$, $\psi_b=\delta_{cb}+S_{cb}$ and $\partial_n\psi_b=ik(S_{cb}-\delta_{cb})$. The energy derivative also acts on this explicit $k$, with $dk/dE=1/(\hbar v)$. Using the symmetry of $S$ and $E=mv^2/2$,
\begin{equation}
\int_{-L}^{L}\psi_a\psi_b\,dx=-i\hbar v\left[\frac{dS_{ab}}{dE}+\frac{(S^2-1)_{ab}}{4E}\right].
\end{equation}
With (\ref{response}) this becomes
\begin{equation}
-\int_{-L}^{L}\frac{\delta S_{ab}}{\delta U(x)}\,dx=\frac{dS_{ab}}{dE}+\frac{(S^2-1)_{ab}}{4E}.
\label{edge}
\end{equation}
The integrated partial density is accordingly
\begin{equation}
N_{ab}=\frac{1}{2\pi}\,\mathrm{Im}\left\{S_{ab}^*\left[\frac{dS_{ab}}{dE}+\frac{(S^2-1)_{ab}}{4E}\right]\right\},
\label{nab}
\end{equation}
and, since $S$ is unitary, the sum over both indices is
\begin{equation}
N=\frac1{2\pi}\,\mathrm{Im}\,\mathrm{Tr}\!\left(S^\dagger\frac{dS}{dE}\right)+\frac{\mathrm{Im}\,\mathrm{Tr}\,S}{4\pi E}.
\label{ntot}
\end{equation}
The last term comes from the faces. Shifting $E$ changes the wave number in the leads as well, whereas shifting $U$ inside the region does not. If both reflection amplitudes vanish, the extra term in (\ref{nab}) vanishes for every pair $a,b$. With reflection, dropping it is an approximation, whose size Comment 6 obtains for a barrier.

Moving a reference plane multiplies $S_{ab}$ by phases that do not depend on $U$. The local quantity (\ref{def}) is unchanged, but $dS/dE$ is not. The planes in (\ref{nab}) must therefore coincide with the limits of integration.

\subsection*{Comment 5. At ``density'': the barrier makes it negative}

\textbf{Problem 5.} The one-mode wire contains $U(x)=\lambda\delta(x)$ with $\lambda>0$, and $B=0$. Find all partial densities at $x=-d$, $d\ge0$, with contact 1 on the left.

\textbf{Solution.} Continuity gives $t=1+r$. The jump of the derivative gives $t-1=-i\tan\theta\;t$, where
\begin{equation}
\tan\theta=\frac{\lambda}{\hbar v},\qquad t=\cos\theta\,e^{-i\theta},\qquad r=-i\sin\theta\,e^{-i\theta}.
\end{equation}
Hence $T=\cos^2\theta$ and $R=\sin^2\theta$. Phases are referred to $x=0$. On the left,
\begin{equation}
\psi_1=e^{-ikd}+r\,e^{ikd},\qquad \psi_2=t\,e^{ikd}.
\end{equation}
The interference term is
\begin{equation}
u(d)=\mathrm{Re}\left(r\,e^{2ikd}\right)=\sin\theta\,\sin(2kd-\theta).
\end{equation}
Equation (\ref{pdos}) reads $h v\,\nu(a,x,b)=\mathrm{Re}(s_{ab}^*\psi_a\psi_b)$. Unitarity supplies $r^*t^2=-Tr$, so that
\begin{align}
hv\,\nu(1,x,1)&=2R+(1+R)\,u,\label{n11}\\
hv\,\nu(2,x,1)=hv\,\nu(1,x,2)&=T(1+u),\label{n21}\\
hv\,\nu(2,x,2)&=-T\,u.\label{n22}
\end{align}
For $x=+d$ the labels 1 and 2 are exchanged. The exit sums are $1+R+2u=|\psi_1|^2$ and $T=|\psi_2|^2$, in agreement with (\ref{inj}). The local density of states is $2(1+u)/(hv)$.

The interference term runs between $-\sqrt R$ and $\sqrt R$. The least values of the two reflection densities follow as
\begin{equation}
\min\, hv\,\nu(1,x,1)=-\sqrt R\,(1-\sqrt R)^2,\qquad
\min\, hv\,\nu(2,x,2)=-T\sqrt R .
\label{minima}
\end{equation}
Both are negative for every barrier with $0<R<1$. A carrier entering and leaving on the right still has a partial density on the left, because a potential placed there changes the phase of its reflection amplitude. At such a minimum, raising $U$ locally advances the phase of the reflection amplitude concerned. The transmission densities (\ref{n21}) are positive, since $1+u\ge1-\sqrt R>0$.

\subsection*{Comment 6. At the integrated densities: numbers for a channel}

\textbf{Problem 6.} Apply the results to a model semiconductor channel with one mode, an assumed effective mass of 0.2 free-electron masses and an assumed barrier strength $\lambda=0.1$~eV\,nm. The carrier energy is 25~meV above the subband edge. Tabulate the partial densities at the barrier and at the first maximum and first minimum of $u$ on the left. Then count the states within $L=10$~nm on either side, and compare with the energy derivative alone.

\textbf{Solution.} The wave number is $k=0.362$~nm$^{-1}$, and $\tan\theta=0.725$, so $R=0.344$ and $T=0.656$. The unit of density is $1/(hv)=1.15$~eV$^{-1}$\,nm$^{-1}$ per spin. At the barrier $u=-R$. The first maximum and first minimum lie at
\begin{equation}
d_+=\frac{\pi/2+\theta}{2k}=3.03\ \mathrm{nm},\qquad
d_-=\frac{3\pi/2+\theta}{2k}=7.37\ \mathrm{nm}.
\end{equation}
Equations (\ref{n11})--(\ref{n22}) then give, in eV$^{-1}$\,nm$^{-1}$:

\begin{center}
\begin{tabular}{lccc}
 & $d=0$ & $d_+$ & $d_-$\\
\hline
$\nu(1,x,1)$ & $0.260$ & $1.70$ & $-0.116$\\
$\nu(2,x,1)=\nu(1,x,2)$ & $0.496$ & $1.20$ & $0.313$\\
$\nu(2,x,2)$ & $0.260$ & $-0.444$ & $0.444$\\
\end{tabular}
\end{center}

For the count, add the contributions of $x=-d$ and $x=d$. In the 1--1 element they combine to $2R(1+u)$, and in each transmission element to $2T(1+u)$. Therefore
\begin{equation}
N_{ab}=\frac{|s_{ab}|^2}{2}\,N,\qquad
N=\frac4{hv}\left[L+\frac{\sin\theta\,\{\cos\theta-\cos(2kL-\theta)\}}{2k}\right].
\label{count}
\end{equation}
The integrated partial densities are positive although the local ones change sign.

With phases referred to $x=\pm L$, both amplitudes acquire the factor $e^{2ikL}$. The derivative term of (\ref{ntot}) alone gives
\begin{equation}
N_E=\frac4{hv}\left[L+\frac{\sin\theta\cos\theta}{2k}\right],
\end{equation}
and the face term supplies the missing cosine:
\begin{equation}
\frac{\mathrm{Im}\,\mathrm{Tr}\,S}{4\pi E}=-\frac{\sin\theta\,\cos(2kL-\theta)}{2\pi E}.
\end{equation}
For the channel, $N=45.6$~eV$^{-1}$ and $N_E=49.1$~eV$^{-1}$. The energy derivative overcounts by 7.73 percent.

Relative to the barrier-free value $4L/(hv)$, the face term is at most $\sqrt R/(2kL)$ in magnitude, here 0.0810. At fixed $R$ it tends to zero as $kL\to\infty$; this is the semiclassical sense in which $-\int\delta/\delta U$ may be replaced by $d/dE$. At finite $kL$ the total also agrees whenever $\cos(2kL-\theta)=0$, so agreement for one chosen length does not establish the replacement for others.